# Bond Currents and Group Velocity with First- and Second-Neighbour Hopping: verification in Python

```python
# Result under test: for a chain with first- and second-neighbour hopping,
#   H = sum e_n n_n - sum_r t_r sum_n (c+_{n+r} c_n + h.c.),   r = 1, 2,
# the bond currents J_{n,r} = i t_r (c+_{n+r} c_n - h.c.) satisfy the lattice
# continuity equation, and sum (r a) <J_{n,r}> in a Bloch state equals dE/dk.
# a: site spacing, t_r: hopping energy, k: wave number, N: sites in the ring.
# Energies in eV, lengths in angstrom, times in fs. A current written as an
# energy is hbar times a particle rate; a velocity in eV angstrom is hbar v.
import numpy as np
from scipy import constants
from scipy.linalg import null_space
from scipy.optimize import minimize_scalar

HBAR = constants.hbar / constants.e * 1e15      # eV fs
spacing = 3.0
hop = {1: 1.0, 2: 0.4}
ring_sites = 12
mode = 5
rng = np.random.default_rng(7)


def bond_list(sites, ring):
    """Bonds as (start, end, hop length in spacings)."""
    return [(n, (n + r) % sites, r) for r in (1, 2)
            for n in range(sites if ring else sites - r)]


def hamiltonian(sites, bonds):
    h = np.zeros((sites, sites))
    for n, m, r in bonds:
        h[m, n] -= hop[r]
        h[n, m] -= hop[r]
    return h


def bond_currents(psi, bonds):
    """Expectation of i t (c+_m c_n - h.c.) in a one-electron state."""
    return np.array([2 * hop[r] * np.imag(np.conj(psi[n]) * psi[m])
                     for n, m, r in bonds])


def divergence_matrix(sites, bonds):
    """Inflow minus outflow at each site for given bond currents."""
    d = np.zeros((sites, len(bonds)))
    for b, (n, m, r) in enumerate(bonds):
        d[m, b] += 1
        d[n, b] -= 1
    return d


# --- Operator continuity equation in the full many-electron space ---
small = 6
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for site in range(small):
    op = np.eye(1)
    for q in range(small):
        factor = parity if q < site else (lower if q == site else np.eye(2))
        op = np.kron(op, factor)
    annihilate.append(op)
create = [c.T for c in annihilate]
number = [create[j] @ annihilate[j] for j in range(small)]
many_h = sum(rng.normal() * number[j] for j in range(small))
many_h = many_h + sum(rng.normal() * number[j] @ number[(j + 1) % small]
                      for j in range(small))
small_bonds = bond_list(small, True)
current_ops = []
for n, m, r in small_bonds:
    t = rng.normal()
    forward = create[m] @ annihilate[n]
    many_h = many_h - t * (forward + forward.T)
    current_ops.append(1j * t * (forward - forward.T))
small_div = divergence_matrix(small, small_bonds)
continuity_error = 0.0
for j in range(small):
    rate = 1j * (many_h @ number[j] - number[j] @ many_h)
    inflow = sum(small_div[j, b] * current_ops[b]
                 for b in range(len(small_bonds)))
    assert np.abs(rate).max() > 1e-2
    continuity_error = max(continuity_error, np.abs(rate - inflow).max())
assert continuity_error < 1e-12

# --- What continuity leaves open: divergence-free bond patterns ---
loop_count, weighted_change, plain_change = {}, {}, {}
for label, ring in (("open", False), ("ring", True)):
    bonds = bond_list(ring_sites, ring)
    free = null_space(divergence_matrix(ring_sites, bonds))
    lengths = np.array([r for _, _, r in bonds], float)
    loop_count[label] = free.shape[1]
    weighted_change[label] = np.linalg.norm(free.T @ lengths)
    plain_change[label] = np.linalg.norm(free.T @ np.ones(len(bonds)))
assert loop_count["open"] == ring_sites - 2
assert weighted_change["open"] < 1e-12 and plain_change["open"] > 0.1
assert weighted_change["ring"] > 0.1

# --- Band energy from the Hamiltonian row, slope by finite differences ---
row = hamiltonian(9, bond_list(9, False))[4]
offsets = spacing * (np.arange(9) - 4)


def band_energy(k):
    return float(np.real(np.sum(row * np.exp(1j * k * offsets))))


def band_slope(k, step=1e-5):
    return (band_energy(k + step) - band_energy(k - step)) / (2 * step)


# --- Bloch states of the ring: weighted currents against the slope ---
ring_bonds = bond_list(ring_sites, True)
ring_h = hamiltonian(ring_sites, ring_bonds)
ring_lengths = np.array([r for _, _, r in ring_bonds], float)
velocity_matrix = np.zeros((ring_sites, ring_sites), complex)
for n, m, r in ring_bonds:
    velocity_matrix[m, n] += 1j * hop[r] * r * spacing
    velocity_matrix[n, m] -= 1j * hop[r] * r * spacing
slope_error = 0.0
for q in range(ring_sites):
    kq = 2 * np.pi * q / (ring_sites * spacing)
    bloch = np.exp(1j * kq * spacing * np.arange(ring_sites))
    bloch = bloch / np.sqrt(ring_sites)
    slope = band_slope(kq)
    assert np.abs(ring_h @ bloch - band_energy(kq) * bloch).max() < 1e-12
    total = spacing * ring_lengths @ bond_currents(bloch, ring_bonds)
    slope_error = max(slope_error, abs(total - slope))
    assert np.abs(velocity_matrix @ bloch - slope * bloch).max() < 1e-7
assert slope_error < 1e-7

# --- Worked example on the ring ---
k0 = 2 * np.pi * mode / (ring_sites * spacing)
state = np.exp(1j * k0 * spacing * np.arange(ring_sites))
state = state / np.sqrt(ring_sites)
currents = bond_currents(state, ring_bonds)
first_bond, second_bond = currents[0], currents[ring_sites]
first_part = spacing * currents[:ring_sites].sum()
second_part = 2 * spacing * currents[ring_sites:].sum()
weighted_sum = first_part + second_part
plain_sum = spacing * currents.sum()
slope0 = band_slope(k0)
cut = 5                                   # cut between sites 5 and 6
crossing = [b for b, (n, m, r) in enumerate(ring_bonds) if n <= cut < n + r]
cut_current = currents[crossing].sum()
ring_length = ring_sites * spacing
assert abs(cut_current - slope0 / ring_length) < 1e-8
assert weighted_sum < 0 < plain_sum
for r, value in ((1, first_bond), (2, second_bond)):
    closed = 2 * hop[r] * np.sin(k0 * r * spacing) / ring_sites
    assert abs(value - closed) < 1e-12
velocity = weighted_sum / HBAR            # angstrom per fs
electric = -constants.e * velocity / ring_length * 1e15 * 1e6   # microampere

# --- Wave packet on a long open chain ---
chain_sites, width_sites, duration = 401, 20.0, 40.0
chain_bonds = bond_list(chain_sites, False)
chain_lengths = np.array([r for _, _, r in chain_bonds], float)
levels, vectors = np.linalg.eigh(hamiltonian(chain_sites, chain_bonds))
index = np.arange(chain_sites) - chain_sites // 2
packet = np.exp(-index**2 / (4 * width_sites**2) + 1j * k0 * spacing * index)
packet = packet / np.linalg.norm(packet)
weights = vectors.T @ packet


def evolve(time):
    return vectors @ (np.exp(-1j * levels * time / HBAR) * weights)


def centroid(psi):
    return spacing * float(index @ np.abs(psi)**2)


displacement = centroid(evolve(duration)) - centroid(packet)
packet_velocity = displacement / duration
middle = evolve(duration / 2)
middle_currents = bond_currents(middle, chain_bonds)
bond_velocity = spacing * chain_lengths @ middle_currents / HBAR
dt = 1e-3
later, earlier = evolve(duration / 2 + dt), evolve(duration / 2 - dt)
centroid_rate = (centroid(later) - centroid(earlier)) / (2 * dt)
assert abs(centroid_rate - bond_velocity) < 1e-6
assert abs(packet_velocity - bond_velocity) < 1e-6

# Flux through one cut of the chain, close to the packet's centre
wall = chain_sites // 2 - 4
right_rate = (np.sum(np.abs(later[wall + 1:])**2)
              - np.sum(np.abs(earlier[wall + 1:])**2)) / (2 * dt)
wall_flux = sum(middle_currents[b] for b, (n, m, r) in enumerate(chain_bonds)
                if n <= wall < m) / HBAR
assert abs(wall_flux) > 1e-3 and abs(right_rate - wall_flux) < 1e-8

# Shift caused by the finite spread in k
k_spread = 1 / (2 * width_sites * spacing)
dk = 1e-2
curvature = (band_slope(k0 + dk) - 2 * slope0 + band_slope(k0 - dk)) / dk**2
width_shift = 0.5 * curvature * k_spread**2 / HBAR
assert abs(packet_velocity - velocity - width_shift) < 1e-4
assert abs(packet_velocity - velocity) > 10 * abs(
    packet_velocity - velocity - width_shift)

# --- Interior band maximum: zero velocity with opposed bond currents ---
found = minimize_scalar(lambda ka: -band_energy(ka / spacing),
                        bounds=(0.5 * np.pi, 0.95 * np.pi), method="bounded",
                        options={"xatol": 1e-10})
top_phase = found.x
assert abs(top_phase - np.arccos(-hop[1] / (4 * hop[2]))) < 1e-5
wave = np.exp(1j * top_phase * np.arange(3))
top_first, _, top_second = bond_currents(wave, bond_list(3, False))
assert abs(top_first + 2 * top_second) < 1e-5 and top_first > 0.1
inner = np.linspace(0.01, 0.99, 99) * np.pi / spacing
beyond = inner[inner * spacing > top_phase + 1e-3]
before = inner[inner * spacing < top_phase - 1e-3]
assert all(band_slope(k) < 0 for k in beyond)
assert all(band_slope(k) > 0 for k in before)

print(f"site spacing a                        {spacing:.1f} angstrom")
print(f"first-neighbour hopping t1            {hop[1]:.1f} eV")
print(f"second-neighbour hopping t2           {hop[2]:.1f} eV")
print(f"ring sites N                          {ring_sites}")
print(f"ring length N a                       {ring_length:.1f} angstrom")
print(f"phase per site ka / pi                {k0*spacing/np.pi:.6f}")
print(f"wave number k                         {k0:.6f} 1/angstrom")
print(f"sin(ka)                               {np.sin(k0*spacing):.6f}")
print(f"sin(2ka)                              {np.sin(2*k0*spacing):.6f}")
print(f"band energy E(k)                      {band_energy(k0):.6f} eV")
print(f"hbar J, one first-neighbour bond      {first_bond:.6f} eV")
print(f"hbar J, one second-neighbour bond     {second_bond:.6f} eV")
print(f"bonds crossing one cut                {len(crossing)}")
print(f"hbar I through the cut                {cut_current:.6f} eV")
print(f"first-neighbour part of hbar v        {first_part:.6f} eV angstrom")
print(f"second-neighbour part of hbar v       {second_part:.6f} eV angstrom")
print(f"length-weighted sum, hbar v           {weighted_sum:.6f} eV angstrom")
print(f"band slope by finite difference       {slope0:.6f} eV angstrom")
print(f"plain sum, each hop counted as a      {plain_sum:.6f} eV angstrom")
print(f"group velocity v                      {velocity:.5f} angstrom/fs")
print(f"electric current in the ring          {electric:.4f} microampere")
print(f"largest slope error, all ring k       {slope_error:.1e} eV angstrom")
print(f"largest operator continuity error     {continuity_error:.1e} (model units)")
print(f"independent loops, open chain of N    {loop_count['open']}")
print(f"independent loops, ring of N          {loop_count['ring']}")
print(f"packet chain length                   {chain_sites} sites")
print(f"packet rms width at start             {width_sites:.0f} sites")
print(f"packet travel time                    {duration:.0f} fs")
print(f"packet displacement                   {displacement:.4f} angstrom")
print(f"packet centroid velocity              {packet_velocity:.5f} angstrom/fs")
print(f"weighted bond sum in packet           {bond_velocity:.5f} angstrom/fs")
print(f"predicted shift from k spread         {width_shift:.5f} angstrom/fs")
print(f"band maximum at ka / pi               {top_phase/np.pi:.5f}")
print(f"energy at band maximum                {band_energy(top_phase/spacing):.5f} eV")
print(f"N hbar J1 at band maximum             {top_first:.5f} eV")
print(f"N hbar J2 at band maximum             {top_second:.5f} eV")
print("no test failed")
```

Printed output:

```
site spacing a                        3.0 angstrom
first-neighbour hopping t1            1.0 eV
second-neighbour hopping t2           0.4 eV
ring sites N                          12
ring length N a                       36.0 angstrom
phase per site ka / pi                0.833333
wave number k                         0.872665 1/angstrom
sin(ka)                               0.500000
sin(2ka)                              -0.866025
band energy E(k)                      1.332051 eV
hbar J, one first-neighbour bond      0.083333 eV
hbar J, one second-neighbour bond     -0.057735 eV
bonds crossing one cut                3
hbar I through the cut                -0.032137 eV
first-neighbour part of hbar v        3.000000 eV angstrom
second-neighbour part of hbar v       -4.156922 eV angstrom
length-weighted sum, hbar v           -1.156922 eV angstrom
band slope by finite difference       -1.156922 eV angstrom
plain sum, each hop counted as a      0.921539 eV angstrom
group velocity v                      -1.75767 angstrom/fs
electric current in the ring          7.8225 microampere
largest slope error, all ring k       3.3e-09 eV angstrom
largest operator continuity error     0.0e+00 (model units)
independent loops, open chain of N    10
independent loops, ring of N          13
packet chain length                   401 sites
packet rms width at start             20 sites
packet travel time                    40 fs
packet displacement                   -70.0483 angstrom
packet centroid velocity              -1.75121 angstrom/fs
weighted bond sum in packet           -1.75121 angstrom/fs
predicted shift from k spread         0.00647 angstrom/fs
band maximum at ka / pi               0.71490
energy at band maximum                1.42500 eV
N hbar J1 at band maximum             1.56125 eV
N hbar J2 at band maximum             -0.78062 eV
no test failed
```
